# How a Buried Charge Sheet Narrows a Schottky Depletion Layer: a numerical check

```python
"""Depletion layer at a metal contact with an added sheet of positive charge.

Result under test: W^2 = W0^2 - 2 S d / N, with W0^2 = 2 eps V / (e N).
W, W0 : depletion width with and without the sheet (nm)
N     : ionized donor density (nm^-3);  S : sheet density (nm^-2)
d     : depth of the sheet (nm);        V : fixed total band bending (V)
psi   : upward bending of the electron band edge (V), zero in the interior
The formula is tested against a nonlinear Poisson solution with mobile
electrons, in which no depletion edge is assumed.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

e, hbar, kB = const.e, const.hbar, const.k
N, S, d, V = 0.01, 0.1, 5.0, 0.8
eps_r, eps_optical = 25.0, 4.5
mass_ratio, breakdown = 0.3, 4.0
mass = mass_ratio * const.m_e
eps = eps_r * const.epsilon_0
charge_factor = e / eps * 1e9          # e/eps in V nm
LENGTH = 40.0                        # thickness of the simulated oxide, nm


def width_formula(sheet, depth):
    return np.sqrt(2 * V / (charge_factor * N) - 2 * sheet * depth / N)


def bending_formula(x, width, sheet, depth):
    donors = N * np.maximum(width - x, 0)**2 / 2
    return charge_factor * (donors + sheet * np.maximum(depth - x, 0))


# Fermi integrals, normalized to exp(eta) for a dilute gas; energy = t^2 kT
t = np.arange(0, 8.0001, 0.05)
weight_half = 4 / np.sqrt(np.pi) * t**2 * 0.05
weight_three_half = 8 / (3 * np.sqrt(np.pi)) * t**4 * 0.05


def fermi_gas(temperature):
    """Relative density function, Fermi level over band edge / kT, P/(N kT)."""
    vt = kB * temperature / e
    band_density = 2 * (mass * kB * temperature
                        / (2 * np.pi * hbar**2))**1.5 * 1e-27
    ratio = N / band_density
    eta = brentq(lambda y: expit(y - t**2) @ weight_half - ratio, -15, 20)
    pressure = expit(eta - t**2) @ weight_three_half / ratio

    def density(psi):
        f = expit((eta - psi / vt)[:, None] - t**2)
        return (f @ weight_half / ratio,
                -(f * (1 - f)) @ weight_half / (ratio * vt))
    return density, eta, pressure


def dilute_gas(temperature):
    vt = kB * temperature / e

    def density(psi):
        n = np.exp(-psi / vt)
        return n, -n / vt
    return density


def solve_poisson(density, sheet, depth, thickness=0.0, step=0.02):
    """Newton solution; returns x, psi, n/N and the integral of 1-n/N."""
    x = np.linspace(0, LENGTH, int(round(LENGTH / step)) + 1)
    added = np.zeros_like(x)
    center = int(round(depth / step))
    half = int(round(thickness / (2 * step)))
    if half == 0:
        added[center] = sheet / step
    else:
        added[center - half:center + half + 1] = sheet / thickness
        added[[center - half, center + half]] /= 2
    psi = bending_formula(x, width_formula(0, 0), 0, 0)
    scale = step**2 * charge_factor
    for _ in range(3000):
        n, slope = density(psi[1:-1])
        residual = (psi[:-2] - 2 * psi[1:-1] + psi[2:]
                    - scale * (N * (1 - n) + added[1:-1]))
        bands = np.ones((3, len(n)))
        bands[1] = -2 + scale * N * slope
        change = solve_banded((1, 1), bands, -residual)
        psi[1:-1] += change
        if np.max(np.abs(change)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    n_all = density(psi)[0]
    return x, psi, n_all, np.trapezoid(1 - n_all, x) if hasattr(
        np, "trapezoid") else np.trapz(1 - n_all, x)


W0, W = width_formula(0, d), width_formula(S, d)
field0 = charge_factor * N * W0
field = charge_factor * (N * W + S)          # V/nm; 1 V/nm = 10 MV/cm
psi_sheet = charge_factor * N * (W - d)**2 / 2
sheet_limit = N * (W0**2 - d**2) / (2 * d)

# Width law at low temperature, where the electron edge becomes sharp.
# The residual thermal correction is below 0.06 nm in these cases.
cold = dilute_gas(30.0)
for sheet, depth in [(0, 5.0), (S, 5.0), (0.15, 5.0), (S, 3.0)]:
    assert abs(solve_poisson(cold, sheet, depth)[3]
               - width_formula(sheet, depth)) < 0.06
x, psi, n, cold_width = solve_poisson(cold, S, d)
step = x[1]
cold_field = (psi[0] - psi[1]) / step + charge_factor * N * step / 2
assert abs(cold_field / field - 1) < 0.005
assert abs(psi[int(round(d / step))] - psi_sheet) < 0.003

# Mobile electrons at room temperature and the pressure correction
vt = kB * 300 / e
debye = np.sqrt(vt / (charge_factor * N))
dilute_width = solve_poisson(dilute_gas(300.0), S, d)[3]
assert abs(dilute_width - np.sqrt(W**2 - 2 * debye**2)) < 0.05
thick_width = solve_poisson(dilute_gas(300.0), S, d, thickness=2.0)[3]
assert abs(thick_width - dilute_width) < 0.03
overfull = solve_poisson(dilute_gas(300.0), 0.3, d)
sheet_electrons = overfull[2][int(round(d / step))]
assert 0.3 > sheet_limit and sheet_electrons > 1

fermi_widths = {}
for temperature in (300.0, 358.0):
    gas, eta, pressure = fermi_gas(temperature)
    result = solve_poisson(gas, S, d)
    fermi_widths[temperature] = result[3]
    expected = np.sqrt(W**2 - 2 * pressure * kB * temperature
                       / (e * charge_factor * N))
    assert abs(result[3] - expected) < 0.05
    if temperature == 300.0:
        fermi_level, pressure_300 = eta * vt, pressure
        psi_sheet_fermi = result[1][int(round(d / step))]
        bare_fermi = solve_poisson(gas, 0, d)[3]
        mesh_shift = abs(solve_poisson(gas, S, d, step=0.04)[3] - result[3])
assert mesh_shift < 0.01
level_limit = psi_sheet_fermi - fermi_level


# Image force: formula for uniform field against the peak of the full profile
def image_lowering(local_field, permittivity):
    return np.sqrt(local_field * e * 1e9
                   / (4 * np.pi * permittivity * const.epsilon_0))


near = np.linspace(0.02, 4, 40000)
for permittivity in (eps_r, eps_optical):
    image = e * 1e9 / (16 * np.pi * permittivity * const.epsilon_0 * near)
    peak = np.max(bending_formula(near, W, S, d) - image)
    assert abs((V - peak) / image_lowering(field, permittivity) - 1) < 0.03

# Semiclassical tunnelling, energies measured from the interior band edge
wave_factor = np.sqrt(2 * mass * e) / hbar * 1e-9


def barrier_exponent(energy, width, sheet):
    dx = width / 4000
    points = (np.arange(4000) + 0.5) * dx
    profile = bending_formula(points, width, sheet, d)
    return 2 * wave_factor * dx * np.sum(
        np.sqrt(np.maximum(profile - energy, 0)))


E00 = hbar / 2 * np.sqrt(N * 1e27 / (mass * eps))
for fraction in (1e-9, 0.3, 0.6):
    root = np.sqrt(1 - fraction)
    analytic = V / E00 * (root - fraction
                          * np.log((1 + root) / np.sqrt(fraction)))
    assert abs(barrier_exponent(fraction * V, W0, 0) / analytic - 1) < 0.002

energies = np.linspace(0, V + 0.4, 1201)
supply = np.logaddexp(0, (fermi_level - energies) / vt)
flux0 = supply * np.exp([-barrier_exponent(u, W0, 0) for u in energies])
flux = supply * np.exp([-barrier_exponent(u, W, S) for u in energies])
emission_gain = flux.sum() / flux0.sum()
quantum_length = hbar / np.sqrt(2 * mass * kB * 300) * 1e9

# Random discrete charges in a patch of side W: linear estimate of the local
# width spread against direct sampling. The edge is found donor by donor, so
# agreement is limited by the finite donor spacing and by nonlinearity.
area = W**2
spread = np.sqrt((S * d**2 + N * W**3 / 3) / area) / (N * W)
rng = np.random.default_rng(7)
samples = 20000
depths = np.cumsum(rng.exponential(1 / (N * area), (samples, 100)), axis=1)
moments = np.cumsum(depths, axis=1) + d * rng.poisson(S * area, samples)[:, None]
reached = moments >= area * V / charge_factor
assert np.all(reached[:, -1])
edges = depths[np.arange(samples), np.argmax(reached, axis=1)]
sampled_spread = edges.std()
assert abs(sampled_spread / spread - 1) < 0.2

print(f"Donor density: {N*1e21:.1e} cm^-3")
print(f"Sheet density: {S*1e14:.1e} cm^-2")
print(f"Sheet depth: {d:.1f} nm")
print(f"Total bending: {V:.2f} V")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"e/eps: {charge_factor:.4f} V nm")
print(f"W0 squared: {W0**2:.2f} nm^2")
print(f"Sheet term 2Sd/N: {2*S*d/N:.2f} nm^2")
print(f"W squared: {W**2:.2f} nm^2")
print(f"Width without sheet W0: {W0:.2f} nm")
print(f"Width with sheet W: {W:.2f} nm")
print(f"Bending carried by donors: {charge_factor*N*W**2/2:.4f} V")
print(f"Bending carried by sheet: {charge_factor*S*d:.4f} V")
print(f"Bending left at sheet depth: {psi_sheet:.4f} V")
print(f"Limiting sheet density: {sheet_limit*1e14:.2e} cm^-2")
print(f"n/N at sheet for 3e13 cm^-2, 300 K dilute gas (no degeneracy): {sheet_electrons:.2f}")
print(f"Contact field without sheet: {field0*10:.3f} MV/cm")
print(f"Contact field with sheet: {field*10:.3f} MV/cm")
print(f"Poisson width with sheet, 30 K dilute gas: {cold_width:.2f} nm")
print(f"Debye length, 300 K: {debye:.2f} nm")
print(f"Poisson width, 300 K dilute gas: {dilute_width:.2f} nm")
print(f"Same, sheet spread over 2 nm: {thick_width:.2f} nm")
print(f"Effective mass, rough input: {mass_ratio:.2f} electron masses")
print(f"Fermi level above interior band edge, 300 K: {fermi_level:.4f} eV")
print(f"Pressure ratio P/(N kT), 300 K: {pressure_300:.3f}")
print(f"Poisson width without sheet, 300 K Fermi gas: {bare_fermi:.2f} nm")
print(f"Poisson width with sheet, 300 K Fermi gas: {fermi_widths[300.0]:.2f} nm")
print(f"Poisson width with sheet, 358 K Fermi gas: {fermi_widths[358.0]:.2f} nm")
print(f"Width shift, mesh 0.04 to 0.02 nm: {mesh_shift:.1e} nm")
print(f"Sheet level at Fermi level if sheet is fully ionized: {level_limit:.3f} eV below band edge")
print(f"Image lowering without sheet, static: {image_lowering(field0, eps_r):.3f} eV")
print(f"Image lowering with sheet, static: {image_lowering(field, eps_r):.3f} eV")
print(f"Optical permittivity, rough input: {eps_optical:.1f}")
print(f"Image lowering without sheet, optical: {image_lowering(field0, eps_optical):.3f} eV")
print(f"Image lowering with sheet, optical: {image_lowering(field, eps_optical):.3f} eV")
print(f"Breakdown field, rough input: {breakdown:.1f} MV/cm")
print(f"Contact field / breakdown field: {field*10/breakdown:.2f}")
print(f"Tunnelling energy E00: {E00:.4f} eV; kT at 300 K: {vt:.4f} eV")
print(f"Band-edge barrier exponent without sheet, sharp-edge profile: {barrier_exponent(0, W0, 0):.2f}")
print(f"Band-edge barrier exponent with sheet, sharp-edge profile: {barrier_exponent(0, W, S):.2f}")
print(f"Energy of peak emission without sheet, sharp-edge profile: {energies[np.argmax(flux0)]:.3f} eV")
print(f"Energy of peak emission with sheet, sharp-edge profile: {energies[np.argmax(flux)]:.3f} eV")
print(f"One-way emission gain, sharp-edge profile, no image force: {emission_gain:.2f}")
print(f"Thermal quantum length: {quantum_length:.2f} nm")
print(f"Mean sheet charges in patch of side W: {S*area:.1f}")
print(f"Local width spread, linear estimate: {spread:.2f} nm")
print(f"Local width spread, random sampling: {sampled_spread:.2f} nm")
print("success")
```

Output:

```
Donor density: 1.0e+19 cm^-3
Sheet density: 1.0e+13 cm^-2
Sheet depth: 5.0 nm
Total bending: 0.80 V
Relative permittivity: 25.0
e/eps: 0.7238 V nm
W0 squared: 221.05 nm^2
Sheet term 2Sd/N: 100.00 nm^2
W squared: 121.05 nm^2
Width without sheet W0: 14.87 nm
Width with sheet W: 11.00 nm
Bending carried by donors: 0.4381 V
Bending carried by sheet: 0.3619 V
Bending left at sheet depth: 0.1304 V
Limiting sheet density: 1.96e+13 cm^-2
n/N at sheet for 3e13 cm^-2, 300 K dilute gas (no degeneracy): 10.40
Contact field without sheet: 1.076 MV/cm
Contact field with sheet: 1.520 MV/cm
Poisson width with sheet, 30 K dilute gas: 10.97 nm
Debye length, 300 K: 1.89 nm
Poisson width, 300 K dilute gas: 10.67 nm
Same, sheet spread over 2 nm: 10.67 nm
Effective mass, rough input: 0.30 electron masses
Fermi level above interior band edge, 300 K: 0.0444 eV
Pressure ratio P/(N kT), 300 K: 1.411
Poisson width without sheet, 300 K Fermi gas: 14.52 nm
Poisson width with sheet, 300 K Fermi gas: 10.54 nm
Poisson width with sheet, 358 K Fermi gas: 10.48 nm
Width shift, mesh 0.04 to 0.02 nm: 3.6e-06 nm
Sheet level at Fermi level if sheet is fully ionized: 0.103 eV below band edge
Image lowering without sheet, static: 0.079 eV
Image lowering with sheet, static: 0.094 eV
Optical permittivity, rough input: 4.5
Image lowering without sheet, optical: 0.186 eV
Image lowering with sheet, optical: 0.221 eV
Breakdown field, rough input: 4.0 MV/cm
Contact field / breakdown field: 0.38
Tunnelling energy E00: 0.0214 eV; kT at 300 K: 0.0259 eV
Band-edge barrier exponent without sheet, sharp-edge profile: 37.32
Band-edge barrier exponent with sheet, sharp-edge profile: 24.43
Energy of peak emission without sheet, sharp-edge profile: 0.430 eV
Energy of peak emission with sheet, sharp-edge profile: 0.130 eV
One-way emission gain, sharp-edge profile, no image force: 166.83
Thermal quantum length: 2.22 nm
Mean sheet charges in patch of side W: 12.1
Local width spread, linear estimate: 2.18 nm
Local width spread, random sampling: 2.26 nm
success
```
